# Why an averaged graded potential leaves out interface-roughness scattering: verification in Python

```python
# RESULT UNDER TEST
# A step V0 at a rough interface z = D(r) scatters electrons in the plane, but
# its lateral average V0*Phi(-z/D0) does not: it only changes confinement.
# The fluctuation left out has the leading in-plane spectrum (eF)^2 S(q),
#   S(q) = pi D0^2 L^2 exp(-q^2 L^2/4),
# and the momentum relaxation rate at wave number k is
#   1/tau = pi m L^2 (eF D0)^2/hbar^3 * exp(-a) [I0(a)-I1(a)],  a = k^2 L^2/2.
# Symbols: F confining field, D0 rms roughness, L correlation length,
# m effective mass, zeta(z) lowest envelope. Barrier at z < D(r).
# Working units: eV, nm, ps.
import math
import numpy as np
from scipy import constants as const, fft as sfft
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, eigvalsh
from scipy.special import ive
from numpy.polynomial.hermite_e import hermegauss, hermeval

# ---------------- inputs (rough typical GaAs/AlGaAs values) ----------------
mass_ratio = 0.067
V0 = 0.25              # eV
eF = 0.005             # eV/nm, i.e. 0.05 MV/cm
D0 = 0.3               # nm
L = 8.0                # nm
Ns = 6e-3              # nm^-2, i.e. 6e11 cm^-2
eps_r = 12.9
temperature = 4.2      # K
band_gap = 1.52        # eV, used only to size nonparabolicity

e = const.e
mass = mass_ratio * const.m_e
hbar = const.hbar / e * 1e12                     # eV ps
h2m = const.hbar**2 / (2 * mass) / e * 1e18      # hbar^2/2m in eV nm^2
kT = const.k * temperature / e

# ---------------- confinement problem in a sine basis ----------------
depth, top, nb = 15.0, 50.0, 140
box = depth + top
kn = np.arange(1, nb + 1) * np.pi / box
k_minus = kn[:, None] - kn[None, :]
k_plus = kn[:, None] + kn[None, :]
off = ~np.eye(nb, dtype=bool)
safe_minus = np.where(off, k_minus, 1.0)


def step_matrix(shift=0.0, sigma=0.0):
    """Matrix of the barrier indicator, averaged over a normal spread sigma."""
    s = depth + shift
    first = np.where(off, np.sin(k_minus * s) / safe_minus
                     * np.exp(-(k_minus * sigma)**2 / 2), s)
    second = np.sin(k_plus * s) / k_plus * np.exp(-(k_plus * sigma)**2 / 2)
    return (first - second) / box


position = np.where(off, (np.cos(k_minus * box) - 1) / safe_minus**2, 0.0)
position = (position - (np.cos(k_plus * box) - 1) / k_plus**2) / box
position += np.eye(nb) * (box / 2 - depth)
H_smooth = np.diag(h2m * kn**2) + eF * position


def levels(shift=0.0, sigma=0.0, height=V0):
    return eigh(H_smooth + height * step_matrix(shift, sigma),
                subset_by_index=[0, 1])


def envelope(coef, z):
    return np.sqrt(2 / box) * np.sin(np.outer(z + depth, kn)) @ coef


E_sharp, c_sharp = levels()
E_avg, c_avg = levels(sigma=D0)
c0, ca = c_sharp[:, 0], c_avg[:, 0]
z_sharp, z_avg = c0 @ position @ c0, ca @ position @ ca

# zero mean force: barrier force equals eF, for sharp and graded steps
zeta0 = envelope(c0, np.array([0.0]))[0]
force_sharp = V0 * zeta0**2
assert abs(force_sharp / eF - 1) < 5e-3
x_gh, w_gh = hermegauss(40)
w_gh = w_gh / w_gh.sum()
for height, sigma in ((V0, D0), (V0, 1.0), (0.4, 0.6)):
    c_try = levels(sigma=sigma, height=height)[1][:, 0]
    force = height * np.sum(w_gh * envelope(c_try, sigma * x_gh)**2)
    assert abs(force / eF - 1) < 5e-3
force_graded = V0 * np.sum(w_gh * envelope(ca, D0 * x_gh)**2)

# confinement shift of the averaged potential; rigid shift of the interface
# The envelope slope converges slowly in the sine basis, so kappa comes out low:
# the Airy solution gives 0.588 nm^-1 and a formula shift of 0.265 meV, about
# 9 percent above the computed shift.
slope0 = np.sqrt(2 / box) * np.sum(c0 * kn * np.cos(kn * depth))
kappa = slope0 / zeta0
shift_avg = E_avg[0] - E_sharp[0]
shift_formula = kappa * eF * D0**2
assert abs(shift_avg / shift_formula - 1) < 0.06
rigid_up = levels(shift=D0)[0][0] - E_sharp[0]
rigid_down = levels(shift=-D0)[0][0] - E_sharp[0]
assert abs(rigid_up / (eF * D0) - 1) < 0.01
assert abs(rigid_down / (-eF * D0) - 1) < 0.01


# ---------------- two-dimensional corrugated interface ----------------
def corrugated(amplitude, Q, kx, orders, averaged=False):
    """Two lowest levels for the interface z = amplitude*cos(Q x)."""
    phases = 2 * np.pi * (np.arange(32) + 0.5) / 32
    steps = [step_matrix(amplitude * np.cos(p)) for p in phases]
    n = len(orders)
    harmonics = [sum(s * np.cos(j * p) for s, p in zip(steps, phases)) / 32
                 for j in range(n)]
    H = np.zeros((n * nb, n * nb))
    for i in range(n):
        for j in range(n):
            block = np.zeros((nb, nb))
            if i == j or not averaged:
                block = V0 * harmonics[abs(i - j)]
            if i == j:
                block = block + H_smooth + np.eye(nb) * h2m * (kx + orders[i] * Q)**2
            H[i * nb:(i + 1) * nb, j * nb:(j + 1) * nb] = block
    return eigvalsh(H, subset_by_index=[0, 1])


Q_bragg = 0.2
gaps = {}
for amp in (0.1, 0.3):
    pair = corrugated(amp, Q_bragg, -Q_bragg / 2, [-1, 0, 1, 2])
    gaps[amp] = pair[1] - pair[0]
    assert abs(gaps[amp] / (eF * amp) - 1) < 0.03
pair = corrugated(0.3, Q_bragg, -Q_bragg / 2, [-1, 0, 1, 2], averaged=True)
gap_avg = pair[1] - pair[0]
assert abs(gap_avg) < 1e-9

# very fine corrugation: the averaged potential gives the right level
Q_fine = 2 * np.pi / 1.0
fine = corrugated(0.3, Q_fine, 0.0, [-2, -1, 0, 1, 2])[0] - E_sharp[0]
fine_avg = corrugated(0.3, Q_fine, 0.0, [0], averaged=True)[0] - E_sharp[0]
assert abs(fine / fine_avg - 1) < 0.12

# ---------------- projected fluctuation and its covariance ----------------
z_grid = np.linspace(-depth, top, 6501)
density = envelope(ca, z_grid)**2
projected = CubicSpline(z_grid, density).antiderivative()


def G(height):
    return V0 * projected(height)


g = [np.sum(w_gh * G(D0 * x_gh) * hermeval(x_gh, [0] * n + [1]))
     for n in range(6)]
assert abs(g[1] / (eF * D0) - 1) < 5e-3
for rho in (0.3, 0.8):
    X, Y = np.meshgrid(x_gh, x_gh, indexing="ij")
    second_height = D0 * (rho * X + np.sqrt(1 - rho**2) * Y)
    direct = np.sum(np.outer(w_gh, w_gh) * (G(D0 * X) - g[0])
                    * (G(second_height) - g[0]))
    series = sum(g[n]**2 * rho**n / math.factorial(n) for n in range(1, 6))
    assert abs(direct / series - 1) < 2e-3

# ---------------- relaxation rate ----------------
t_leg, w_leg = np.polynomial.legendre.leggauss(48)
theta = np.pi * (t_leg + 1) / 2
w_theta = np.pi * w_leg          # both halves of the circle


def rate_quadrature(k, spectrum):
    q = 2 * k * np.sin(theta / 2)
    integral = np.sum(w_theta * (1 - np.cos(theta)) * spectrum(q))
    return integral / (2 * h2m) / (2 * np.pi * hbar)


def rate_closed(k):
    a = k**2 * L**2 / 2
    return (np.pi * L**2 * (eF * D0)**2 / (2 * h2m * hbar)
            * (ive(0, a) - ive(1, a)))


def linear_spectrum(q):
    return eF**2 * np.pi * D0**2 * L**2 * np.exp(-q**2 * L**2 / 4)


def hermite_spectrum(q, orders=range(1, 6)):
    return sum(g[n]**2 / math.factorial(n) * np.pi * L**2 / n
               * np.exp(-q**2 * L**2 / (4 * n)) for n in orders)


kF = np.sqrt(2 * np.pi * Ns)
EF = h2m * kF**2
for k in (0.05, kF, 0.4):
    assert abs(rate_quadrature(k, linear_spectrum) / rate_closed(k) - 1) < 1e-8

# ---------------- wave propagation in the projected potential ----------------
# Only the lowest subband is kept. Virtual transitions through other subbands,
# left out here, nearly cancel the second Hermite term.
rng = np.random.default_rng(12345)
n_grid, dx, dt, n_steps, n_surfaces = 192, 5.0, 0.01, 200, 12
k_axis = 2 * np.pi * np.fft.fftfreq(n_grid, dx)
KX, KY = np.meshgrid(k_axis, k_axis, indexing="ij")
K2 = KX**2 + KY**2
kinetic_phase = np.exp(-1j * h2m * K2 * dt / hbar)
surface_filter = np.sqrt(np.pi * D0**2 * L**2 * np.exp(-K2 * L**2 / 4)) / dx
start = int(round(kF * n_grid * dx / (2 * np.pi)))
k_start = k_axis[start]


def momentum_left(potential):
    """Mean x momentum after the run, relative to its starting value."""
    potential_phase = np.exp(-1j * potential * dt / hbar)
    psi_k = np.zeros((n_grid, n_grid), complex)
    psi_k[start, 0] = 1.0
    for _ in range(n_steps):
        psi = sfft.ifft2(psi_k * kinetic_phase)
        psi_k = sfft.fft2(psi * potential_phase)
    weight = np.abs(psi_k)**2
    return np.sum(KX * weight) / np.sum(weight) / k_start


kept = []
for _ in range(n_surfaces):
    noise = sfft.fft2(rng.standard_normal((n_grid, n_grid)))
    surface = sfft.ifft2(noise * surface_filter).real
    potential = G(surface)
    kept.append(momentum_left(potential))
kept_rough = np.mean(kept)
kept_avg = momentum_left(np.full_like(potential, potential.mean()))
run_time = n_steps * dt
rate_measured = -np.log(kept_rough) / run_time
rate_error = np.std(kept, ddof=1) / np.sqrt(n_surfaces) / kept_rough / run_time
rate_predicted = rate_quadrature(k_start, hermite_spectrum)
# tolerance: statistical scatter of a dozen finite surfaces plus onset time
assert abs(rate_measured / rate_predicted - 1) < 0.12
assert abs(kept_avg - 1) < 1e-9

# ---------------- worked example and neglected effects ----------------
rate = rate_closed(kF)
tau = 1 / rate


def mobility(relaxation_time):
    return e * relaxation_time * 1e-12 / mass * 1e4      # cm2/Vs


speed = 2 * h2m * kF / hbar                              # nm/ps
path = speed * tau
Ndep = eps_r * const.epsilon_0 * (eF * 1e9) / e * 1e-4 - Ns * 1e14 / 2

zc = np.linspace(-10, 40, 401)
dc = envelope(ca, zc)**2
dc /= dc.sum()
distance = np.abs(zc[:, None] - zc[None, :])
coulomb = e / (2 * eps_r * const.epsilon_0) * 1e9        # eV nm
states = 1 / (2 * np.pi * h2m)                           # per eV nm^2


def screened_spectrum(q):
    form = np.array([dc @ np.exp(-qi * distance) @ dc for qi in q])
    return linear_spectrum(q) / (1 + coulomb * states * form / q)**2


rate_screened = rate_quadrature(kF, screened_spectrum)
second_term = rate_quadrature(kF, lambda q: hermite_spectrum(q, [2])) / rate
xt = np.linspace(-25, 25, 2001)
Et = EF + kT * xt
thermal_weight = 1 / (4 * np.cosh(xt / 2)**2) * (xt[1] - xt[0])
tau_thermal = np.sum(thermal_weight * Et / EF / rate_closed(np.sqrt(Et / h2m)))
Tz = np.sum(ca**2 * h2m * kn**2)
mass_rise = 2 * (1 - mass_ratio)**2 / band_gap * (Tz + EF)
penetration = ca @ step_matrix() @ ca
wkb = 4 / 3 * (V0 - E_avg[0])**1.5 / (np.sqrt(h2m) * eF)
assert EF < E_avg[1] - E_avg[0] and hbar * rate < 0.05 * EF

print(f"Effective mass: {mass_ratio} m_e; barrier: {V0} eV")
print(f"Confining field: {eF * 10:.3f} MV/cm; force eF: {eF * 1e3:.2f} meV/nm")
print(f"Roughness rms: {D0} nm; correlation length: {L} nm")
print(f"Sheet density: {Ns * 1e14:.2e} cm^-2; temperature: {temperature} K")
print(f"Relative permittivity: {eps_r}; implied depletion: {Ndep:.2e} cm^-2")
print(f"Lowest level, sharp step: {E_sharp[0] * 1e3:.3f} meV")
print(f"Lowest level, averaged step: {E_avg[0] * 1e3:.3f} meV")
print(f"Level shift by averaging: {shift_avg * 1e3:.4f} meV")
print(f"Level shift from kappa eF D0^2 (kappa not converged): {shift_formula * 1e3:.4f} meV")
print(f"kappa at sharp step (sine basis, not converged): {kappa:.4f} nm^-1; kappa D0: {kappa * D0:.3f}")
print(f"Mean position, sharp / averaged: {z_sharp:.4f} / {z_avg:.4f} nm")
print(f"Barrier force, sharp step: {force_sharp * 1e3:.4f} meV/nm")
print(f"Barrier force, averaged step: {force_graded * 1e3:.4f} meV/nm")
print(f"Level change, interface moved +D0: {rigid_up * 1e3:.4f} meV")
print(f"Level change, interface moved -D0: {rigid_down * 1e3:.4f} meV")
print(f"Corrugation wave number for Bragg test: {Q_bragg} nm^-1")
for amp, gap in gaps.items():
    print(f"Bragg gap, amplitude {amp} nm: {gap * 1e3:.4f} meV; "
          f"eF*amplitude: {eF * amp * 1e3:.4f} meV")
print(f"Bragg gap, averaged potential below 1e-6 meV: {abs(gap_avg) < 1e-9}")
print(f"Level shift, 1 nm period, amplitude 0.3 nm: {fine * 1e3:.4f} meV")
print(f"Same, from its averaged potential: {fine_avg * 1e3:.4f} meV")
print(f"g1: {g[1] * 1e3:.4f} meV; eF D0: {eF * D0 * 1e3:.4f} meV")
print(f"g2: {g[2] * 1e3:.4f} meV")
print(f"Propagation: k = {k_start:.4f} nm^-1, time {run_time:.2f} ps, "
      f"{n_surfaces} surfaces")
print(f"Momentum kept, rough interface: {kept_rough:.4f}")
print(f"Momentum kept, averaged potential: {kept_avg:.6f}")
print(f"Decay rate measured (lowest subband only): {rate_measured:.4f} +- {rate_error:.4f} ps^-1")
print(f"Decay rate predicted (Hermite sum): {rate_predicted:.4f} ps^-1")
print(f"Decay rate predicted (linear term): {rate_closed(k_start):.4f} ps^-1")
print(f"Fermi wave number: {kF:.4f} nm^-1; Fermi energy: {EF * 1e3:.2f} meV")
print(f"a = kF^2 L^2/2: {kF**2 * L**2 / 2:.4f}")
print(f"exp(-a)[I0(a)-I1(a)]: "
      f"{ive(0, kF**2 * L**2 / 2) - ive(1, kF**2 * L**2 / 2):.4f}")
print(f"Relaxation rate: {rate:.4f} ps^-1; time: {tau:.3f} ps")
print(f"Fermi speed: {speed:.1f} nm/ps; mean free path: {path:.0f} nm")
print(f"Roughness-limited mobility, unscreened: {mobility(tau):.3e} cm2/Vs")
print(f"Same in SI: {mobility(tau) * 1e-4:.2f} m2/Vs")
print(f"Mobility with static screening: {mobility(1 / rate_screened):.3e} cm2/Vs")
print(f"Screening raises mobility by factor: {rate / rate_screened:.2f}")
print(f"Second Hermite term relative to rate (nearly cancelled by other subbands): {second_term * 100:.1f} %")
print(f"Thermal change of mobility: {(tau_thermal / tau - 1) * 100:.3f} %")
print(f"Fermi energy / kT: {EF / kT:.1f}")
print(f"Second subband above first (uniform field, no channel-charge bending): {(E_avg[1] - E_avg[0]) * 1e3:.2f} meV")
print(f"Band gap for nonparabolicity: {band_gap} eV; "
      f"mass rise: {mass_rise * 100:.1f} %")
print(f"Probability in barrier: {penetration * 100:.2f} %")
print(f"Barrier tunnelling exponent: {wkb:.1f}; factor: {np.exp(-wkb):.1e}")
print(f"hbar/tau from transport time (not the level width): {hbar * rate * 1e3:.4f} meV; "
      f"kF*path: {kF * path:.0f}")
print("success")
```

It prints:

```
Effective mass: 0.067 m_e; barrier: 0.25 eV
Confining field: 0.050 MV/cm; force eF: 5.00 meV/nm
Roughness rms: 0.3 nm; correlation length: 8.0 nm
Sheet density: 6.00e+11 cm^-2; temperature: 4.2 K
Relative permittivity: 12.9; implied depletion: 5.64e+10 cm^-2
Lowest level, sharp step: 48.779 meV
Lowest level, averaged step: 49.021 meV
Level shift by averaging: 0.2422 meV
Level shift from kappa eF D0^2 (kappa not converged): 0.2556 meV
kappa at sharp step (sine basis, not converged): 0.5679 nm^-1; kappa D0: 0.170
Mean position, sharp / averaged: 5.9310 / 5.9749 nm
Barrier force, sharp step: 5.0002 meV/nm
Barrier force, averaged step: 5.0000 meV/nm
Level change, interface moved +D0: 1.5000 meV
Level change, interface moved -D0: -1.5000 meV
Corrugation wave number for Bragg test: 0.2 nm^-1
Bragg gap, amplitude 0.1 nm: 0.5000 meV; eF*amplitude: 0.5000 meV
Bragg gap, amplitude 0.3 nm: 1.5000 meV; eF*amplitude: 1.5000 meV
Bragg gap, averaged potential below 1e-6 meV: True
Level shift, 1 nm period, amplitude 0.3 nm: 0.1211 meV
Same, from its averaged potential: 0.1243 meV
g1: 1.5000 meV; eF D0: 1.5000 meV
g2: 0.4646 meV
Propagation: k = 0.1963 nm^-1, time 2.00 ps, 12 surfaces
Momentum kept, rough interface: 0.7759
Momentum kept, averaged potential: 1.000000
Decay rate measured (lowest subband only): 0.1269 +- 0.0028 ps^-1
Decay rate predicted (Hermite sum): 0.1252 ps^-1
Decay rate predicted (linear term): 0.1190 ps^-1
Fermi wave number: 0.1942 nm^-1; Fermi energy: 21.44 meV
a = kF^2 L^2/2: 1.2064
exp(-a)[I0(a)-I1(a)]: 0.2031
Relaxation rate: 0.1227 ps^-1; time: 8.149 ps
Fermi speed: 335.5 nm/ps; mean free path: 2734 nm
Roughness-limited mobility, unscreened: 2.139e+05 cm2/Vs
Same in SI: 21.39 m2/Vs
Mobility with static screening: 3.892e+05 cm2/Vs
Screening raises mobility by factor: 1.82
Second Hermite term relative to rate (nearly cancelled by other subbands): 5.0 %
Thermal change of mobility: 0.188 %
Fermi energy / kT: 59.2
Second subband above first (uniform field, no channel-charge bending): 42.06 meV
Band gap for nonparabolicity: 1.52 eV; mass rise: 4.1 %
Probability in barrier: 1.68 %
Barrier tunnelling exponent: 31.9; factor: 1.5e-14
hbar/tau from transport time (not the level width): 0.0808 meV; kF*path: 531
success
```
